**Roots and weights of a diagonal GW self-energy**

The program examines $\omega=a+\sum_k R_k/(\omega-\Omega_k)$, where $a$ is the static orbital energy, $\Omega_k$ are $N$ distinct real poles and $R_k>0$ are their residues. It asserts that there are $N+1$ real roots, that each $Z_s=1/[1+\sum_k R_k/(\omega_s-\Omega_k)^2]$ lies between zero and one, and that the $Z_s$ sum to one. Five rational models are counted by exact algebra, and two cases with a negative residue show loss of positivity or of real roots. For hydrogen fluoride, the pole form of the self-energy is compared with an imaginary-frequency integral, and the bisected roots and weights with a matrix diagonalization. The first two energy moments are also asserted, as is $Z=\partial\omega/\partial a$ for the main $\pi$ root. In cc-pVDZ the output gives 270 roots for the $\pi$ orbital, with one dominant weight of 0.957, and 260 for $2\sigma$, whose two leading weights are 0.573 and 0.358. Further lines give the change in energy of the largest-weight root when the basis, starting point or bond length is changed or the off-diagonal self-energy is included, and compare the $\pi$ level with IP-EOM-CCSD. For $2\sigma$ the largest weight can pass from one root to another between bases or starting points, so the printed shift need not follow a single state.

## Verification by program

```python
# RESULT UNDER TEST
# The equation  w = a + sum_k R_k/(w - P_k)  with N distinct real poles P_k and
# residues R_k > 0 has exactly N+1 real roots w_s, one in each interval between
# poles; Z_s = 1/(1 + sum_k R_k/(w_s - P_k)^2) is positive and sum_s Z_s = 1.
# a: static energy of the orbital (kinetic, nuclear, Hartree, exchange).
# Example: G0W0 for the HF molecule. Internal unit hartree, printed unit eV.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, ao2mo, cc

EV = physical_constants["Hartree energy in eV"][0]
BOND = 0.92       # angstrom, chosen
STRETCH = 0.07    # angstrom, rough zero-point spread of the bond


def mean_field(basis, bond=BOND, functional=None):
    mol = gto.M(atom=f"F 0 0 0; H 0 0 {bond}", basis=basis,
                symmetry=True, verbose=0)
    mf = scf.RHF(mol) if functional is None else dft.RKS(mol)
    if functional is not None:
        mf.xc = functional
    mf.chkfile = None
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    return mf


def gw_ingredients(mf):
    """Direct RPA by diagonalization; couplings amp[p, n, m] and pole energies."""
    order = np.argsort(np.asarray(mf.mo_energy), kind="stable")
    eps = np.asarray(mf.mo_energy)[order]
    c = np.ascontiguousarray(np.asarray(mf.mo_coeff)[:, order])
    nocc, nmo = mf.mol.nelectron // 2, len(eps)
    dm = 2 * c[:, :nocc] @ c[:, :nocc].T
    coul, exch = mf.get_jk(mf.mol, dm)
    static = c.T @ (mf.get_hcore() + coul - 0.5 * exch) @ c
    ao_integrals = mf.mol.intor("int2e", aosym="s8")
    eri = ao2mo.incore.general(
        ao_integrals, (c, c, c[:, :nocc], c[:, nocc:]), compact=False)
    eri = np.asarray(eri).reshape(nmo, nmo, -1)
    gaps = (eps[None, nocc:] - eps[:nocc, None]).ravel()
    assert gaps.min() > 0
    kernel = eri[:nocc, nocc:].reshape(len(gaps), len(gaps))
    rt = np.sqrt(gaps)
    squares, vec = np.linalg.eigh(
        np.diag(gaps**2) + 4 * rt[:, None] * kernel * rt[None, :])
    assert squares.min() > 0
    rpa = np.sqrt(squares)
    amp = np.sqrt(2) * (eri @ (rt[:, None] * vec / np.sqrt(rpa)))
    sign = np.where(np.arange(nmo) < nocc, -1.0, 1.0)
    poles = eps[:, None] + sign[:, None] * rpa[None, :]
    return dict(eps=eps, nocc=nocc, static=static, eri=eri, gaps=gaps,
                kernel=kernel, rpa=rpa, amp=amp, poles=poles)


def distinct_poles(poles, residues, merge=1e-7, zero=1e-14):
    """Merge coincident poles, drop those with numerically zero residue."""
    order = np.argsort(poles)
    x, r = poles[order], residues[order]
    label = np.concatenate([[0], np.cumsum(np.diff(x) > merge)])
    r_sum = np.bincount(label, r)
    x_mean = np.bincount(label, x) / np.bincount(label)
    keep = r_sum > zero
    return x_mean[keep], r_sum[keep], r_sum[~keep].max(initial=0.0)


def bisect_roots(a, x, r, window=None):
    """One root per interval, measured from the nearer end for full precision."""
    spread = 1.001 * np.sqrt(r.sum())
    edges = np.concatenate(
        [[min(a, x[0]) - spread], x, [max(a, x[-1]) + spread]])
    left, right = edges[:-1], edges[1:]
    if window is not None:
        chosen = (right > window[0]) & (left < window[1])
        left, right = left[chosen], right[chosen]
    half = (right - left) / 2

    def f(origin_minus_pole, origin, d):
        return origin - a + d - (r / (origin_minus_pole + d[:, None])).sum(1)

    in_left = f(left[:, None] - x, left, half) > 0
    origin = np.where(in_left, left, right)
    offset = origin[:, None] - x
    near, far = np.zeros(len(half)), np.where(in_left, half, -half)
    for _ in range(100):
        mid = (near + far) / 2
        like_far = (f(offset, origin, mid) > 0) == in_left
        far = np.where(like_far, mid, far)
        near = np.where(like_far, near, mid)
    d = (near + far) / 2
    z = 1 / (1 + (r / (offset + d[:, None])**2).sum(1))
    return origin + d, z


def dominant_root(data, p):
    """Root of largest Z within 0.6 hartree of the static energy."""
    a = data["static"][p, p]
    x, r, _ = distinct_poles(data["poles"].ravel(), (data["amp"][p]**2).ravel())
    w, z = bisect_roots(a, x, r, (a - 0.6, a + 0.6))
    best = np.argmax(z)
    return w[best], z[best]


def sigma_by_quadrature(data, p, energy):
    """Correlation self-energy from the imaginary-frequency integral of G(W-v)."""
    nodes, weights = np.polynomial.legendre.leggauss(140)
    b, eps, gaps = data["eri"][p], data["eps"], data["gaps"]
    total = 0.0
    for t, wt in zip(nodes, weights):
        freq, jac = (1 + t) / (1 - t), 2 * wt / (1 - t)**2
        chi0 = -4 * gaps / (gaps**2 + freq**2)
        response = np.linalg.solve(
            np.eye(len(gaps)) - chi0[:, None] * data["kernel"],
            chi0[:, None] * b.T)
        screened = np.einsum("nk,kn->n", b, response)
        green = 1 / (energy + 1j*freq - eps) + 1 / (energy - 1j*freq - eps)
        total += jac * np.sum(screened * green)
    return -total / (2 * np.pi)


# Exact root count on rational models, with Z from the symbolic derivative
w_sym = sp.symbols("w")
rng = np.random.default_rng(5)
models = 0
for n_poles in (1, 2, 3, 4, 5):
    pos = sorted(int(v) for v in rng.choice(np.arange(-15, 16), n_poles, False))
    res = [sp.Rational(int(v), 7) for v in rng.integers(1, 40, n_poles)]
    a_model = sp.Rational(int(rng.integers(-30, 30)), 3)
    sig = sum(q / (w_sym - x) for q, x in zip(res, pos))
    numerator = sp.Poly(sp.numer(sp.together(w_sym - a_model - sig)), w_sym)
    assert numerator.count_roots() == n_poles + 1
    found = sorted(sp.re(v) for v in numerator.nroots(n=40, maxsteps=200))
    assert all(found[k] < pos[k] < found[k + 1] for k in range(n_poles))
    slope = sp.diff(sig, w_sym)
    z_model = [1 / (1 - slope.subs(w_sym, v).evalf(40)) for v in found]
    assert all(0 < v < 1 for v in z_model)
    assert abs(sum(z_model) - 1) < 1e-25
    models += 1

# Negative residue: a = 0, one pole at 1 (round numbers, any energy unit)
negative = {}
for res_neg in (-0.1, -1.0):
    w_neg = np.roots([1.0, -1.0, -res_neg])
    z_neg = 1 / (1 + res_neg / (w_neg - 1)**2)
    assert abs(z_neg.sum() - 1) < 1e-12
    negative[res_neg] = (w_neg, z_neg)
assert negative[-0.1][1].real.min() < 0
assert abs(negative[-1.0][0].imag).min() > 0.1

print(f"Rational models with exact count N+1 (N = 1 to 5): {models}")
w_neg, z_neg = negative[-0.1]
print(f"Residue -0.1: roots {w_neg[0]:.4f}, {w_neg[1]:.4f};"
      f" Z {z_neg[0]:.4f}, {z_neg[1]:.4f}")
w_neg, z_neg = negative[-1.0]
print(f"Residue -1: complex roots {w_neg[0]:.4f}, {w_neg[1]:.4f};"
      f" Z sum {z_neg.sum().real:.4f}")

# Hydrogen fluoride, G0W0 on Hartree-Fock
mf = mean_field("cc-pvdz")
gw = gw_ingredients(mf)
nmo, nocc = len(gw["eps"]), gw["nocc"]
mu = (gw["eps"][nocc - 1] + gw["eps"][nocc]) / 2
print(f"HF molecule, bond {BOND} angstrom, cc-pVDZ: {nmo} orbitals,"
      f" {nocc} occupied")
print(f"RPA excitations: {len(gw['rpa'])}, lowest {gw['rpa'][0]*EV:.3f} eV")
print(f"Raw poles per orbital: {gw['poles'].size}")
print(f"Mid-gap energy: {mu*EV:.3f} eV")

# Whole self-energy matrix unfolded into one symmetric matrix
coupling = gw["amp"].reshape(nmo, -1)
size = nmo + coupling.shape[1]
big = np.zeros((size, size))
big[:nmo, :nmo] = gw["static"]
big[:nmo, nmo:] = coupling
big[nmo:, :nmo] = coupling.T
big[np.arange(nmo, size), np.arange(nmo, size)] = gw["poles"].ravel()
full_energy, full_vec = np.linalg.eigh(big)

orbitals = {"pi": nocc - 1, "2sigma": 1}
main = {}
for name, p in orbitals.items():
    a = gw["static"][p, p]
    raw_x, raw_r = gw["poles"].ravel(), (gw["amp"][p]**2).ravel()
    z_test = mu + 0.3j
    spectral = np.sum(raw_r / (z_test - raw_x))
    quad = sigma_by_quadrature(gw, p, z_test)
    assert abs(spectral - quad) < 1e-7

    x, r, dropped = distinct_poles(raw_x, raw_r)
    w, z = bisect_roots(a, x, r)
    arrow = np.diag(np.concatenate([[a], x]))
    arrow[0, 1:] = arrow[1:, 0] = np.sqrt(r)
    eigval, eigvec = np.linalg.eigh(arrow)
    assert len(w) == len(x) + 1
    assert np.max(abs(eigval - w)) < 1e-9
    assert np.max(abs(eigvec[0]**2 - z)) < 1e-7
    assert z.min() > 0 and z.max() < 1
    assert abs(z.sum() - 1) < 1e-9
    assert abs(z @ w - a) < 1e-8
    assert abs(z @ w**2 - a**2 - r.sum()) < 1e-7
    g_raw = 1 / (z_test - a - spectral)
    assert abs(np.sum(z / (z_test - w)) - g_raw) < 1e-7

    rank = np.argsort(-z)
    top = rank[0]
    main[name] = (w[top], z[top])
    if name == "pi":
        h = 1e-4
        up, down = bisect_roots(a + h, x, r)[0], bisect_roots(a - h, x, r)[0]
        response = (up[top] - down[top]) / (2 * h)
        assert abs(response - z[top]) < 1e-5
        print(f"pi: d(root)/da by finite difference {response:.6f},"
              f" Z {z[top]:.6f}")
    sig_a = np.sum(r / (a - x))
    z_lin = 1 / (1 + np.sum(r / (a - x)**2))
    below = x[x < w[top]].max()
    above = x[x > w[top]].min()
    print(f"{name}: static energy a = {a*EV:.3f} eV,"
          f" distinct poles N = {len(x)}, roots = {len(w)}")
    print(f"{name}: smallest kept residue {r.min()*EV**2:.1e} eV^2,"
          f" largest dropped {dropped*EV**2:.1e} eV^2")
    for k in rank[:4]:
        print(f"{name}: root {w[k]*EV:.3f} eV, Z = {z[k]:.5f}")
    print(f"{name}: poles next to main root {below*EV:.3f} and"
          f" {above*EV:.3f} eV")
    print(f"{name}: |sum Z - 1| = {abs(z.sum()-1):.1e},"
          f" smallest Z = {z.min():.1e}")
    print(f"{name}: sum Z*root = {z@w*EV:.3f} eV,"
          f" sqrt(sum R) = {np.sqrt(r.sum())*EV:.3f} eV")
    print(f"{name}: weight below mid-gap {z[w < mu].sum():.5f}")
    print(f"{name}: self-energy at a {sig_a*EV:.3f} eV, linearized root"
          f" {(a+z_lin*sig_a)*EV:.3f} eV, linearized Z {z_lin:.5f}")
    k_full = np.argmax(full_vec[p]**2)
    print(f"{name}: shift from off-diagonal self-energy"
          f" {(full_energy[k_full]-w[top])*EV:+.4f} eV")

# Other neglected effects: change in energy of the largest-Z root, which for
# 2sigma need not be the same state in every case
variants = {
    "aug-cc-pVTZ basis": gw_ingredients(mean_field("aug-cc-pvtz")),
    "PBE start": gw_ingredients(mean_field("cc-pvdz", functional="pbe,pbe")),
    f"bond +{STRETCH} angstrom": gw_ingredients(
        mean_field("cc-pvdz", bond=BOND + STRETCH)),
}
for label, data in variants.items():
    for name, p in orbitals.items():
        energy, weight = dominant_root(data, p)
        print(f"{label}, {name}: main root {energy*EV:.3f} eV,"
              f" Z {weight:.4f}, shift {(energy-main[name][0])*EV:+.3f} eV")

coupled = cc.RCCSD(mf)
coupled.verbose = 0
coupled.kernel()
assert coupled.converged
ip = float(np.ravel(coupled.ipccsd(nroots=1)[0])[0])
print(f"IP-EOM-CCSD, cc-pVDZ: pi level {-ip*EV:.3f} eV,"
      f" minus G0W0 {(-ip-main['pi'][0])*EV:+.3f} eV")
print("verified")
```

Printed output:

```
Rational models with exact count N+1 (N = 1 to 5): 5
Residue -0.1: roots 0.8873, 0.1127; Z -0.1455, 1.1455
Residue -1: complex roots 0.5000+0.8660j, 0.5000-0.8660j; Z sum 1.0000
HF molecule, bond 0.92 angstrom, cc-pVDZ: 19 orbitals, 5 occupied
RPA excitations: 70, lowest 22.558 eV
Raw poles per orbital: 1330
Mid-gap energy: -6.060 eV
pi: d(root)/da by finite difference 0.956906, Z 0.956906
pi: static energy a = -17.105 eV, distinct poles N = 269, roots = 270
pi: smallest kept residue 3.0e-07 eV^2, largest dropped 1.0e-23 eV^2
pi: root -15.525 eV, Z = 0.95691
pi: root -91.488 eV, Z = 0.01526
pi: root -125.936 eV, Z = 0.00410
pi: root -43.805 eV, Z = 0.00358
pi: poles next to main root -42.858 and 27.543 eV
pi: |sum Z - 1| = 0.0e+00, smallest Z = 3.3e-13
pi: sum Z*root = -17.105 eV, sqrt(sum R) = 24.385 eV
pi: weight below mid-gap 0.99183
pi: self-energy at a 1.652 eV, linearized root -15.526 eV, linearized Z 0.95542
pi: shift from off-diagonal self-energy -0.0123 eV
2sigma: static energy a = -43.059 eV, distinct poles N = 259, roots = 260
2sigma: smallest kept residue 7.6e-09 eV^2, largest dropped 1.0e-22 eV^2
2sigma: root -38.730 eV, Z = 0.57328
2sigma: root -40.247 eV, Z = 0.35834
2sigma: root -117.536 eV, Z = 0.01623
2sigma: root -151.992 eV, Z = 0.00499
2sigma: poles next to main root -39.663 and 31.578 eV
2sigma: |sum Z - 1| = 1.1e-16, smallest Z = 1.1e-14
2sigma: sum Z*root = -43.059 eV, sqrt(sum R) = 25.475 eV
2sigma: weight below mid-gap 0.99489
2sigma: self-energy at a 3.872 eV, linearized root -39.662 eV, linearized Z 0.87724
2sigma: shift from off-diagonal self-energy -0.0301 eV
aug-cc-pVTZ basis, pi: main root -16.235 eV, Z 0.9344, shift -0.710 eV
aug-cc-pVTZ basis, 2sigma: main root -39.078 eV, Z 0.4128, shift -0.348 eV
PBE start, pi: main root -14.580 eV, Z 0.8890, shift +0.945 eV
PBE start, 2sigma: main root -37.059 eV, Z 0.7074, shift +1.671 eV
bond +0.07 angstrom, pi: main root -15.270 eV, Z 0.9544, shift +0.254 eV
bond +0.07 angstrom, 2sigma: main root -37.984 eV, Z 0.5430, shift +0.746 eV
IP-EOM-CCSD, cc-pVDZ: pi level -15.190 eV, minus G0W0 +0.335 eV
verified
```
